# Current conservation with a Φ-derivable self-energy: comments on the steps

**The result.** A device region is attached to leads $\alpha$, and $J_\alpha$ is the particle current from lead $\alpha$ into the device. If the interaction self-energy is $\Sigma_{\rm int}=\delta\Phi/\delta G$, evaluated at the same $G$ that solves the Dyson equation with it, then in steady state

$$\sum_\alpha J_\alpha=0 .$$

**Premises.**

- The device has a finite number of orbitals, and the index $i$ includes spin. Device functions are matrices in this index.
- The leads are non-interacting. Electrons interact with phonons in the device region alone.
- The state is steady and keeps no memory of its preparation. The time contour $C$ runs from $-\infty$ to $+\infty$ and back.
- The energy integrals written below converge, each term by itself.

**Conventions.** The contour Green's function is $G_{ij}(t,t')=-\frac{i}{\hbar}\langle T_C\,c_i(t)c_j^\dagger(t')\rangle$. It equals $G^>$ when $t$ is later on the contour and $G^<$ when $t$ is earlier. With $\tau=t-t'$, the transform is $F(E)=\int d\tau\,e^{iE\tau/\hbar}F(\tau)$. The total self-energy is $\Sigma=\sum_\alpha\Sigma_\alpha+\Sigma_{\rm int}$, and

$$G^R=(E-h-\Sigma^R)^{-1},\qquad G^A=(G^R)^\dagger,\qquad G^{\gtrless}=G^R\Sigma^{\gtrless}G^A. \tag{1}$$

For $G$ and for each self-energy, $F^>-F^<=F^R-F^A$, and $F^{\gtrless}(E)$ is anti-Hermitian.

## Comment 1. Where the lead-current formula comes from

Lead state $k$ has energy $\varepsilon_k$ and couples through $\sum_{ki}(V_{ki}a_k^\dagger c_i+{\rm h.c.})$. The current out of lead $\alpha$ is $-d\langle N_\alpha\rangle/dt=-\frac{i}{\hbar}\langle[H,N_\alpha]\rangle$. Since $[a_k^\dagger c_i,a_k^\dagger a_k]=-a_k^\dagger c_i$,

$$J_\alpha=\frac{i}{\hbar}\sum_{k\in\alpha,\,i}V_{ki}\langle a_k^\dagger c_i\rangle+{\rm c.c.}=\sum_{k\in\alpha,\,i}V_{ki}\,G^<_{ik}(t,t)+{\rm c.c.}$$

The equation of motion of $a_k^\dagger(t')$ is linear, because the lead is non-interacting:

$$(-i\hbar\partial_{t'}-\varepsilon_k)G_{ik}(t,t')=\sum_jG_{ij}(t,t')V_{kj}^*.$$

Let $g_k$ be the function of the uncoupled lead. Then $G_{ik}(t,t')=\sum_j\int_C ds\,G_{ij}(t,s)V^*_{kj}g_k(s,t')$. Define $\Sigma_{\alpha,ji}=\sum_{k\in\alpha}V_{kj}^*g_kV_{ki}$. Langreth's rule $(AB)^<=A^RB^<+A^<B^A$ gives

$$J_\alpha=\int\frac{dE}{2\pi\hbar}\,{\rm Tr}\big[G^R\Sigma_\alpha^<+G^<\Sigma_\alpha^A\big]+{\rm c.c.}$$

The lesser functions are anti-Hermitian, so the complex conjugate of the trace is $-{\rm Tr}[\Sigma_\alpha^<G^A+\Sigma_\alpha^RG^<]$. The sum of both is

$${\rm Tr}\big[\Sigma_\alpha^<(G^R-G^A)-(\Sigma_\alpha^R-\Sigma_\alpha^A)G^<\big].$$

Replace each retarded-minus-advanced difference by greater minus lesser. The two terms $\Sigma_\alpha^<G^<$ cancel under the trace, and

$$J_\alpha=\int\frac{dE}{2\pi\hbar}\,{\rm Tr}\big[\Sigma_\alpha^<G^>-\Sigma_\alpha^>G^<\big]. \tag{2}$$

The first term counts electrons entering empty device states, the second counts electrons leaving filled ones.

## Comment 2. Why the total trace vanishes at each energy

Inserting $G^{\gtrless}=G^R\Sigma^{\gtrless}G^A$ into ${\rm Tr}[\Sigma^<G^>-\Sigma^>G^<]$ gives two products whose matrices stand in different orders. Cyclic permutation alone doesn't make them equal. The missing step starts from the inverse functions in (1):

$$(G^A)^{-1}-(G^R)^{-1}=\Sigma^R-\Sigma^A .$$

Multiply by $G^A$ from the left and by $G^R$ from the right:

$$G^R-G^A=G^A(\Sigma^R-\Sigma^A)G^R. \tag{3}$$

As in Comment 1, the trace can be written as

$${\rm Tr}[\Sigma^<G^>-\Sigma^>G^<]={\rm Tr}[\Sigma^<(G^R-G^A)]-{\rm Tr}[(\Sigma^R-\Sigma^A)G^<].$$

In the last term put $G^<=G^R\Sigma^<G^A$ and permute cyclically. It becomes ${\rm Tr}[\Sigma^<G^A(\Sigma^R-\Sigma^A)G^R]$, which by (3) equals the first term. Hence

$${\rm Tr}\big[\Sigma^<(E)G^>(E)-\Sigma^>(E)G^<(E)\big]=0\quad\text{at each }E. \tag{4}$$

This step uses no property of the interaction. It holds for any $\Sigma_{\rm int}$ put into (1), conserving or not.

## Comment 3. What is left to prove

Split $\Sigma$ in (4) into lead and interaction parts, integrate over energy, and use (2):

$$\sum_\alpha J_\alpha=-\int\frac{dE}{2\pi\hbar}\,{\rm Tr}\big[\Sigma_{\rm int}^<G^>-\Sigma_{\rm int}^>G^<\big]. \tag{5}$$

The right side is a fictitious source of electrons inside the device. Identity (4) doesn't remove it, since (4) contains the sum of all self-energies. The form of $\Sigma_{\rm int}$ has to do that.

## Comment 4. The functional for phonon scattering

Take phonon modes $\lambda$ of energy $\hbar\omega_\lambda$ with operators $B_\lambda$, coupled through

$$H_{\rm ep}=\sum_\lambda\sum_{ij}\big(M^\lambda_{ij}\,c_i^\dagger c_jB_\lambda+{\rm h.c.}\big).$$

The matrix $M^\lambda$ need not be Hermitian. Let $P_\lambda(t,t')=\langle T_CB_\lambda(t)B^\dagger_\lambda(t')\rangle$ belong to a prescribed phonon bath. The lowest-order exchange functional is

$$\Phi[G]=\sum_\lambda\int_C\!dt\int_C\!dt'\,P_\lambda(t,t')\,{\rm Tr}\big[M^\lambda G(t,t')M^{\lambda\dagger}G(t',t)\big].$$

The self-energy is defined by $\delta\Phi=\int_C\int_C{\rm Tr}[\Sigma_{\rm int}(t,t')\,\delta G(t',t)]$. Both factors $G$ are varied. In the term where the first one varies, exchange the names $t$ and $t'$:

$$\Sigma_{\rm int}(t,t')=\sum_\lambda\big[P_\lambda(t,t')M^\lambda G(t,t')M^{\lambda\dagger}+P_\lambda(t',t)M^{\lambda\dagger}G(t,t')M^\lambda\big]. \tag{6}$$

A static lattice displacement gives a self-energy local in time. It has no lesser or greater part and is counted in $h$.

## Comment 5. Which gauge transformation is meant

Let $\Lambda(t)$ be a real function on the contour, and replace

$$G(t,t')\;\to\;e^{i\Lambda(t)}G(t,t')e^{-i\Lambda(t')}.$$

In $\Phi$ the factor $G(t',t)$ acquires the inverse phase, and a scalar phase commutes with $M^\lambda$. So $\Phi$ doesn't change. The same holds for any closed diagram in which as many electron lines begin as end at each time.

To first order, $\delta G(t',t)=i[\Lambda(t')-\Lambda(t)]G(t',t)$. Insert this into $\delta\Phi=0$ and exchange the names of the times in the first part:

$$0=\delta\Phi=-i\int_C dt\,\Lambda(t)\,X(t),$$

$$X(t)=\int_C dt'\,{\rm Tr}\big[\Sigma_{\rm int}(t,t')G(t',t)-G(t,t')\Sigma_{\rm int}(t',t)\big].$$

Here $\Lambda$ must be free to differ on the two branches. With equal $\Lambda$ on both, the opposite directions of integration would yield $X_+(t)=X_-(t)$, not $X(t)=0$. The transformed $G$ then need not be the Green's function of any physical state. That does no harm, because $\Phi$ is a functional of arbitrary two-time functions. With $\Lambda$ free on each branch,

$$X(t)=0\quad\text{at each contour point.} \tag{7}$$

## Comment 6. From the contour to real time

Put $t$ on the forward branch. In the first term of $X$, three stretches of $t'$ contribute:

- forward and earlier than $t$: $+\Sigma_{\rm int}^>(t,t')G^<(t',t)$;
- forward and later than $t$: $+\Sigma_{\rm int}^<(t,t')G^>(t',t)$;
- the whole backward branch: $-\Sigma_{\rm int}^<(t,t')G^>(t',t)$.

For $t'>t$ the last two cancel. The second term of $X$ is treated alike, so that

$$0=\int_{-\infty}^{t}\!dt'\,{\rm Tr}\big[\Sigma_{\rm int}^>(t,t')G^<(t',t)-\Sigma_{\rm int}^<(t,t')G^>(t',t)\big]$$
$$\qquad+\int_{-\infty}^{t}\!dt'\,{\rm Tr}\big[\Sigma_{\rm int}^>(t',t)G^<(t,t')-\Sigma_{\rm int}^<(t',t)G^>(t,t')\big].$$

In steady state every function depends on the time difference. The first line is then an integral over $\tau>0$. The second line has the same integrand with $\tau$ replaced by $-\tau$, so it supplies the half-line $\tau<0$:

$$\int_{-\infty}^{\infty}d\tau\,{\rm Tr}\big[\Sigma_{\rm int}^>(\tau)G^<(-\tau)-\Sigma_{\rm int}^<(\tau)G^>(-\tau)\big]=0.$$

The transform convention gives $\int d\tau\,A(\tau)B(-\tau)=\int\frac{dE}{2\pi\hbar}A(E)B(E)$. Therefore

$$\int\frac{dE}{2\pi\hbar}\,{\rm Tr}\big[\Sigma_{\rm int}^<G^>-\Sigma_{\rm int}^>G^<\big]=0, \tag{8}$$

and (5) becomes $\sum_\alpha J_\alpha=0$. This completes the proof.

## Comment 7. The same cancellation, seen on the energy axis

Let the bath have mean occupations $N_\lambda$. Then $P^>_\lambda(\tau)=(N_\lambda+1)e^{-i\omega_\lambda\tau}$ and $P^<_\lambda(\tau)=N_\lambda e^{-i\omega_\lambda\tau}$. In the second term of (6) the times of $P_\lambda$ are exchanged, which exchanges the two weights and reverses the frequency. With $E_\pm=E\pm\hbar\omega_\lambda$,

$$\Sigma_{\rm int}^<(E)=\sum_\lambda\big[N_\lambda M^\lambda G^<(E_-)M^{\lambda\dagger}+(N_\lambda+1)M^{\lambda\dagger}G^<(E_+)M^\lambda\big],$$
$$\Sigma_{\rm int}^>(E)=\sum_\lambda\big[(N_\lambda+1)M^\lambda G^>(E_-)M^{\lambda\dagger}+N_\lambda M^{\lambda\dagger}G^>(E_+)M^\lambda\big]. \tag{9}$$

Define the net emission from $E$ down to $E_-$:

$$Q_\lambda(E)=(N_\lambda+1){\rm Tr}[M^\lambda G^>(E_-)M^{\lambda\dagger}G^<(E)]-N_\lambda{\rm Tr}[M^\lambda G^<(E_-)M^{\lambda\dagger}G^>(E)].$$

Collecting the four terms and permuting cyclically gives

$${\rm Tr}[\Sigma_{\rm int}^<G^>-\Sigma_{\rm int}^>G^<](E)=\sum_\lambda\big[Q_\lambda(E+\hbar\omega_\lambda)-Q_\lambda(E)\big]. \tag{10}$$

At a given energy this is in general not zero: electrons arrive from above and depart to below. Its integral vanishes by a shift of the variable.

The same shift evaluates the first moment. Let $J^E_\alpha$ be the integral (2) with an additional factor $E$. From (4) and (10),

$$\sum_\alpha J^E_\alpha=\sum_\lambda\hbar\omega_\lambda\int\frac{dE}{2\pi\hbar}\,Q_\lambda(E). \tag{11}$$

Electron number is conserved, while the prescribed bath takes up energy $\hbar\omega_\lambda$ per net emission.

A finite energy window $[E_1,E_2]$ preserves the balance if $Q_\lambda(E)$ is set to zero unless both $E$ and $E-\hbar\omega_\lambda$ lie inside. Each transition then still appears once as a gain and once as a loss.

## Comment 8. What self-consistency contributes

Suppose the equations are solved by repeated passes: $G_{(k)}$ is computed from (1) with $\Sigma_{\rm int}[G_{(k-1)}]$. Identity (4) holds in every pass, by construction. Identity (8) holds for the pair $\Sigma_{\rm int}[G_{(k)}]$, $G_{(k)}$. But (5) contains the pair $\Sigma_{\rm int}[G_{(k-1)}]$, $G_{(k)}$. Subtracting the vanishing integral leaves

$$\sum_\alpha J^{(k)}_\alpha=\int\frac{dE}{2\pi\hbar}{\rm Tr}\big[\Delta\Sigma^<G^>_{(k)}-\Delta\Sigma^>G^<_{(k)}\big],\quad \Delta\Sigma=\Sigma_{\rm int}[G_{(k)}]-\Sigma_{\rm int}[G_{(k-1)}].$$

The imbalance is thus the unfinished part of the iteration, and it vanishes at the fixed point.

The Hermitian part of $\Sigma_{\rm int}^R$ plays no role in the balance. It drops out of $\Sigma^R-\Sigma^A$, and the energy-domain steps use no other property of $\Sigma_{\rm int}^R$. Setting it to zero changes $G$ but leaves the conservation law intact.

## Comment 9. Optical phonons in a silicon nanowire transistor

**The model.** The channel has two confined levels per spin: $a$, coupled to the source, and $b$, coupled to the drain. There is no direct hopping between them. One optical mode connects them with $M=m|a\rangle\langle b|$, the same for both spins, so an electron passes from $a$ to $b$ by emitting a phonon. The mode energy follows from the compiled TO wavenumber of silicon, 517 cm⁻¹ (Ioffe Institute, 300 K):

$$\hbar\omega=hc\tilde\nu=64.1\ \text{meV}.$$

The level spacing is assumed to match it, $\varepsilon_a-\varepsilon_b=\hbar\omega$. Further assumed parameters are the energy-independent contact broadenings $\Gamma_S=20$ meV and $\Gamma_D=5$ meV, and the coupling $m=5$ meV. The bath is assumed empty, $N=0$. The bias is assumed so large that the source is full and the drain empty at all energies considered:

$$\Sigma_S^<=i\Gamma_S,\quad\Sigma_S^>=0,\quad\Sigma_D^<=0,\quad\Sigma_D^>=-i\Gamma_D .$$

The Hermitian part of $\Sigma^R$ is set to zero, as Comment 8 permits.

**The equations.** Write $G^<=in$ and $G^>=-ip$, with $x=E-\varepsilon_a$. Let $n_a$ and $p_a$ be taken at $E$, and $n_b$ and $p_b$ at $E-\hbar\omega$. From (9), $\Sigma_{{\rm int},a}^>=-im^2p_b$ and $\Sigma_{{\rm int},b}^<=im^2n_a$, while the other two components vanish. Equation (1) then gives

$$n_a=\frac{\Gamma_S}{x^2+\frac14(\Gamma_S+m^2p_b)^2},\qquad p_b=\frac{\Gamma_D}{x^2+\frac14(\Gamma_D+m^2n_a)^2}.$$

The ladder of energies closes after two rungs. With

$$X=\frac{2x}{\Gamma_D},\quad \rho=\frac{\Gamma_D}{\Gamma_S},\quad \kappa=\frac{4m^2}{\Gamma_S\Gamma_D},\quad u=\frac{m^2p_b}{\Gamma_S},\quad v=\frac{m^2n_a}{\Gamma_D},$$

pass $k$ of the iteration reads

$$v_k=\frac{\kappa}{\rho^2X^2+(1+u_{k-1})^2},\qquad u_k=\frac{\kappa}{X^2+(1+v_{k-1})^2}.$$

It starts from the phonon-free functions $v_0=\kappa/(\rho^2X^2+1)$ and $u_0=\kappa/(X^2+1)$. Here $\kappa=1.00$ and $\rho=0.250$.

**The terminal currents.** The source integrand in (2) is $\Gamma_Sp_a$. Since $p_a/n_a=m^2p_b/\Gamma_S$ with $p_b$ from the previous pass, it equals $m^2p_bn_a=4u_{k-1}v_k/\kappa$. Likewise, the drain integrand is $-\Gamma_Dn_b=-4v_{k-1}u_k/\kappa$. Multiplying by the elementary charge $e$ and by 2 for spin, the magnitudes of the currents entering at the source and leaving at the drain are

$$I_S^{(k)}=K\!\int_{-\infty}^{\infty}\!dX\,u_{k-1}v_k,\qquad I_D^{(k)}=K\!\int_{-\infty}^{\infty}\!dX\,v_{k-1}u_k,\qquad K=\frac{2e\Gamma_D}{\pi\hbar\kappa}.$$

| Pass $k$ | $I_S$ (nA) | $I_D$ (nA) | $I_S-I_D$ (nA) |
|---|---|---|---|
| 1 | 902.5 | 857.2 | 45 |
| 2 | 649.9 | 658.9 | −9.0 |
| 3 | 789.6 | 781.2 | 8.3 |
| 20 | 749.3 | 749.3 | −2.2 × 10⁻⁴ |

In the first pass the mismatch is 5.0 percent of the source current. After twenty passes it has fallen below a hundredth of its first value.

**Reading the result.** At the fixed point both integrands equal $4uv/\kappa$, so the currents agree. They flow at different energies, though: what enters through the source at $E$ leaves through the drain at $E-\hbar\omega$. By (11), the model channel therefore delivers to the phonon bath the power

$$\frac{\hbar\omega}{e}\,I=48.0\ \text{nW}$$

at a conserved current of $I=749$ nA.